# Energy omitted by truncating the Lennard-Jones potential in a liquid: verification in Python

```python
"""Result under test: a Lennard-Jones liquid cut (unshifted) at rc omits, per molecule,
  U_tail/eps = (8 pi/3) rho [ rc**-9 / 3 - rc**-3 ]     when g(r) = 1 for r > rc.
Reduced units: lengths in sigma, energies in the well depth eps, rho = number
density * sigma**3, temperature = kB T / eps.  g is the pair distribution function,
h = g - 1, c the direct correlation function, gamma = h - c.
An approximate g (Percus-Yevick) gives only the order of magnitude of the error
of setting g = 1 beyond rc.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import dst
from scipy.integrate import quad, trapezoid, cumulative_trapezoid

RHO, RC, TEMP = 0.8, 2.5, 1.0


def lj(r):
    return 4.0 * (r**-12.0 - r**-6.0)


def lj_laplacian(r):
    return 4.0 * (132.0 * r**-14.0 - 30.0 * r**-8.0)


def tail(rc, rho=RHO):
    return 8.0 * np.pi / 3.0 * rho * (rc**-9.0 / 3.0 - rc**-3.0)


# Closed formula against quadrature of the defining integral
for cut in (1.5, 2.5, 4.0):
    integral = quad(lambda r: 0.5 * RHO * 4 * np.pi * r**2 * lj(r), cut, np.inf,
                    epsabs=1e-12, epsrel=1e-10)[0]
    assert abs(integral - tail(cut)) < 1e-8
assert abs(tail(RC) + 0.43) < 0.005

# Uncorrelated molecules in periodic boxes: every pair is counted once
rng = np.random.default_rng(12)
n_mol, n_boxes = 500, 200
side = (n_mol / RHO) ** (1.0 / 3.0)
first, second = np.triu_indices(n_mol, 1)
box_energies = []
for _ in range(n_boxes):
    pos = rng.random((n_mol, 3)) * side
    sep = pos[first] - pos[second]
    sep -= side * np.rint(sep / side)
    dist2 = np.einsum("ij,ij->i", sep, sep)
    far = dist2[(dist2 > RC**2) & (dist2 < (side / 2) ** 2)]
    box_energies.append(lj(np.sqrt(far)).sum() / n_mol)
box_mean = np.mean(box_energies)
box_error = np.std(box_energies, ddof=1) / np.sqrt(n_boxes)
# A molecule has n_mol - 1 partners, and the sum stops at half the box side
box_expected = (n_mol - 1) / n_mol * (tail(RC) - tail(side / 2))
assert box_error < 0.001
assert abs(box_mean - box_expected) < 4.5 * box_error


def percus_yevick(n_grid, dr):
    """Solve for gamma at (RHO, TEMP), approached from a hot, dilute fluid."""
    r = dr * np.arange(1, n_grid)
    dk = np.pi / (n_grid * dr)
    k = dk * np.arange(1, n_grid)
    gamma = np.zeros_like(r)
    stages = [(d, 5.0) for d in np.linspace(0.1, RHO, 8)]
    stages += [(RHO, t) for t in (3.5, 2.5, 2.0, 1.6, 1.3, 1.15, TEMP)]
    for rho, temp in stages:
        mayer = np.expm1(-lj(r) / temp)
        xs, fs = [], []
        converged = False
        for step in range(3000):
            c = mayer * (1.0 + gamma)
            ck = 2 * np.pi * dr / k * dst(r * c, type=1)
            gk = rho * ck**2 / (1.0 - rho * ck)
            new = dk / (4 * np.pi**2 * r) * dst(k * gk, type=1)
            res = new - gamma
            if np.max(np.abs(res)) < 1e-8:
                converged = True
                break
            xs, fs = (xs + [gamma])[-7:], (fs + [res])[-7:]
            update = 0.15 * res
            if step > 20:  # Anderson acceleration from the stored history
                dx = np.diff(np.array(xs), axis=0).T
                df = np.diff(np.array(fs), axis=0).T
                coef = np.linalg.lstsq(df, res, rcond=None)[0]
                update = update - (dx + 0.15 * df) @ coef
            gamma = gamma + update
        assert converged, "integral equation did not converge"
    boltz = np.exp(-lj(r) / TEMP)
    g = boltz * (1.0 + gamma)
    return r, g, (boltz - 1.0) * (1.0 + gamma), gamma


def correlation_part(r, g, dr):
    start = int(round(RC / dr)) - 1
    rr, hh = r[start:], g[start:] - 1.0
    return 2 * np.pi * RHO * trapezoid(hh * lj(rr) * rr**2, dx=dr)


DR = 0.01
r, g, c, gamma = percus_yevick(2048, DR)
corr = correlation_part(r, g, DR)
r2, g2, _, _ = percus_yevick(1024, 2 * DR)
assert abs(corr - correlation_part(r2, g2, 2 * DR)) < 1e-3

# Real-space convolution checks the Fourier solution (error from the grid spacing)
th = np.concatenate(([0.0], r * (g - 1.0)))
cumulative = cumulative_trapezoid(th, dx=DR, initial=0.0)
index = np.arange(1, len(r) + 1)
for radius in (0.8, 1.0, 1.5, 2.5):
    i = int(round(radius / DR))
    upper = cumulative[np.minimum(i + index, len(r))]
    lower = cumulative[np.abs(i - index)]
    direct = 2 * np.pi * RHO / radius * trapezoid(r * c * (upper - lower), dx=DR)
    assert abs(direct - gamma[i - 1]) < 0.02
assert abs(corr) < 0.1 * abs(tail(RC))

total = 2 * np.pi * RHO * trapezoid(g * lj(r) * r**2, dx=DR) + tail(r[-1])
inside = int(round(RC / DR))
neighbours = 4 * np.pi * RHO * trapezoid(g[:inside] * r[:inside]**2, dx=DR)
shift_energy = -0.5 * neighbours * lj(RC)
max_h = np.max(np.abs(g[inside - 1:] - 1.0))

# fcc crystal of the same density: an ordered structure for contrast
cell = (4.0 / RHO) ** (1.0 / 3.0)
span = np.arange(-16, 17)
sites = np.array(np.meshgrid(span, span, span)).reshape(3, -1).T
sites = sites[sites.sum(axis=1) % 2 == 0] * cell / 2
radii = np.linalg.norm(sites, axis=1)
outer = 12.0
fcc_tail = 0.5 * lj(radii[(radii > RC) & (radii < outer)]).sum() + tail(outer)


def triple_sum(points):
    """Sum over pairs j<k of (1 + 3 cos cos cos)/(r0j r0k rjk)**3."""
    j, k = np.triu_indices(len(points), 1)
    a, b = points[j], points[k]
    dot = np.einsum("ij,ij->i", a, b)
    ra, rb = np.linalg.norm(a, axis=1), np.linalg.norm(b, axis=1)
    rab = np.linalg.norm(a - b, axis=1)
    cosines = dot * (ra**2 - dot) * (rb**2 - dot) / (ra * rb * rab) ** 2
    return np.sum((1 + 3 * cosines) / (ra * rb * rab) ** 3)


triangle = np.array([[1.0, 0, 0], [0.5, np.sqrt(0.75), 0]])
assert abs(triple_sum(triangle) - 11 / 8) < 1e-12
lattice3 = [triple_sum(sites[(radii > 0.1) & (radii < cut)]) / 3 for cut in (4.0, 5.0)]
assert abs(lattice3[1] / lattice3[0] - 1) < 0.05

# Rough methane-like parameters
eps_kelvin, sigma_nm, mass_u, polar_nm3 = 150.0, 0.37, 16.0, 0.0026
eps_joule = eps_kelvin * const.k
sigma_m = sigma_nm * 1e-9
mass = mass_u * const.atomic_mass
eps_mev = eps_joule / const.e * 1e3
tail_kj = tail(RC) * eps_joule * const.N_A / 1e3
mass_density = RHO * mass / sigma_m**3 / 1e3
triple_strength = 0.75 * (polar_nm3 / sigma_nm**3) * 4.0
three_body = triple_strength * lattice3[1]

# Leading quantum correction to the free energy per molecule
x, d = 1.2, 1e-3
numeric = ((x + d) * lj(x + d) - 2 * x * lj(x) + (x - d) * lj(x - d)) / (d**2 * x)
assert abs(numeric / lj_laplacian(x) - 1) < 1e-3
mean_laplacian = 4 * np.pi * RHO * trapezoid(g * lj_laplacian(r) * r**2, dx=DR)
quantum = const.hbar**2 / (mass * sigma_m**2 * eps_joule) * mean_laplacian / (24 * TEMP)

print(f"Reduced density rho sigma^3: {RHO:.2f}")
print(f"Cutoff: {RC:.2f} sigma")
print(f"(sigma/rc)^3: {RC**-3:.6f}")
print(f"(sigma/rc)^9 / 3: {RC**-9 / 3:.4e}")
print(f"Prefactor (8 pi/3) rho sigma^3: {8 * np.pi / 3 * RHO:.5f}")
print(f"Repulsive part of tail: {8 * np.pi / 9 * RHO * RC**-9:.6f} eps")
print(f"Attractive part of tail: {-8 * np.pi / 3 * RHO * RC**-3:.6f} eps")
print(f"Omitted energy per molecule: {tail(RC):.5f} eps")
for cut in (2.0, 3.0, 4.0, 5.0):
    print(f"Omitted energy for cutoff {cut:.1f} sigma: {tail(cut):.5f} eps")
print(f"Random boxes: {n_boxes} boxes of {n_mol} molecules, side {side:.4f} sigma")
print(f"Random boxes, pair sum from rc to half side: {box_mean:.5f} eps")
print(f"Standard error of that mean: {box_error:.5f} eps")
print(f"Formula for the same finite range: {box_expected:.5f} eps")
print(f"Reduced temperature for Percus-Yevick g: {TEMP:.2f}")
print(f"Largest |g-1| beyond rc (Percus-Yevick): {max_h:.4f}")
print(f"Correlation correction to tail (Percus-Yevick): {corr:.5f} eps")
print(f"Tail including that correction: {tail(RC) + corr:.4f} eps")
print(f"Total potential energy (Percus-Yevick): {total:.3f} eps")
print(f"Omitted share of total: {100 * tail(RC) / total:.2f} percent")
print(f"Pair energy at the cutoff u(rc): {lj(RC):.6f} eps")
print(f"Mean neighbours inside rc (Percus-Yevick): {neighbours:.2f}")
print(f"Extra energy if potential is also shifted: {shift_energy:.4f} eps")
print(f"Tail of fcc crystal at same density: {fcc_tail:.4f} eps")
print(f"Rough well depth eps/kB: {eps_kelvin:.0f} K")
print(f"Rough diameter sigma: {sigma_nm:.2f} nm")
print(f"Rough molecular mass: {mass_u:.0f} u")
print(f"Rough polarizability volume: {polar_nm3:.4f} nm^3")
print(f"Temperature: {TEMP * eps_kelvin:.0f} K")
print(f"Well depth: {eps_mev:.3f} meV")
print(f"Cutoff: {RC * sigma_nm:.3f} nm")
print(f"Mass density: {mass_density:.3f} g/cm^3")
print(f"Omitted energy per molecule: {tail(RC) * eps_mev:.3f} meV")
print(f"Omitted energy per mole: {tail_kj:.3f} kJ/mol")
print(f"Triple-dipole strength: {triple_strength:.3f} eps sigma^9")
print(f"Triple-dipole energy, fcc estimate: {three_body:.2f} eps")
print(f"Leading quantum free-energy correction: {quantum:.4f} eps")
print("OK")
```

Printed output:

```
Reduced density rho sigma^3: 0.80
Cutoff: 2.50 sigma
(sigma/rc)^3: 0.064000
(sigma/rc)^9 / 3: 8.7381e-05
Prefactor (8 pi/3) rho sigma^3: 6.70206
Repulsive part of tail: 0.000586 eps
Attractive part of tail: -0.428932 eps
Omitted energy per molecule: -0.42835 eps
Omitted energy for cutoff 2.0 sigma: -0.83339 eps
Omitted energy for cutoff 3.0 sigma: -0.24811 eps
Omitted energy for cutoff 4.0 sigma: -0.10471 eps
Omitted energy for cutoff 5.0 sigma: -0.05362 eps
Random boxes: 200 boxes of 500 molecules, side 8.5499 sigma
Random boxes, pair sum from rc to half side: -0.34209 eps
Standard error of that mean: 0.00013 eps
Formula for the same finite range: -0.34188 eps
Reduced temperature for Percus-Yevick g: 1.00
Largest |g-1| beyond rc (Percus-Yevick): 0.1099
Correlation correction to tail (Percus-Yevick): 0.00254 eps
Tail including that correction: -0.4258 eps
Total potential energy (Percus-Yevick): -5.439 eps
Omitted share of total: 7.88 percent
Pair energy at the cutoff u(rc): -0.016317 eps
Mean neighbours inside rc (Percus-Yevick): 51.49
Extra energy if potential is also shifted: 0.4201 eps
Tail of fcc crystal at same density: -0.4011 eps
Rough well depth eps/kB: 150 K
Rough diameter sigma: 0.37 nm
Rough molecular mass: 16 u
Rough polarizability volume: 0.0026 nm^3
Temperature: 150 K
Well depth: 12.926 meV
Cutoff: 0.925 nm
Mass density: 0.420 g/cm^3
Omitted energy per molecule: -5.537 meV
Omitted energy per mole: -0.534 kJ/mol
Triple-dipole strength: 0.154 eps sigma^9
Triple-dipole energy, fcc estimate: 0.53 eps
Leading quantum free-energy correction: 0.0576 eps
OK
```
